# Why a single-channel two-terminal conductor cannot polarize unpolarized electrons

## The physical situation

An electron crossing a semiconductor wire with strong spin-orbit coupling can enter with spin up and leave with spin down. Since the wire treats different spin directions differently, one might expect it to act as a filter: send in equal numbers of both spins and collect more of one. Whether it can do so without a magnet depends on the number of channels and terminals.

Consider a phase-coherent, elastic conductor with a left and a right lead. At the energy considered, each lead carries one propagating orbital mode, available to both spins. The leads have no spin-orbit coupling, so a spin direction has a fixed meaning there. The scattering region may have any spin-orbit coupling, but its Hamiltonian $H$ is invariant under time reversal: there is no magnetic field and no magnetic order. Electrons interact through a static potential at most.

Atomic units are used in the derivations. In each lead, $z$ points away from the scatterer, $\chi(y)$ is the real, normalized transverse mode, and $k$ and $v=k/m$ are the wave number and speed. Far from the scatterer, where evanescent waves have died out,

$$
\psi=\frac{\chi(y)}{\sqrt v}\left(a\,e^{-ikz}+b\,e^{ikz}\right).
$$

The two-component spinors $a$ and $b$ are the incoming and outgoing amplitudes. The factor $1/\sqrt v$ makes $a^\dagger a$ and $b^\dagger b$ particle currents. Stacking left above right, $b=Sa$ with

$$
S=\begin{pmatrix} r&t'\\ t&r'\end{pmatrix}.
$$

Thus $t$ carries electrons from left to right, and $r'$ reflects electrons that arrive from the right. Each block is a $2\times2$ spin matrix.

Unpolarized input from the left is an equal incoherent mixture of two opposite spins, with density matrix $\tfrac12\mathbb 1$. The transmitted density matrix, before normalization, is $\tfrac12 tt^\dagger$, and its polarization vector is

$$
\mathbf P=\frac{\mathrm{Tr}(\boldsymbol\sigma\,tt^\dagger)}{\mathrm{Tr}(tt^\dagger)} .
$$

The claim is $tt^\dagger=T\,\mathbb 1$ with $0\le T\le1$. Since Pauli matrices are traceless, $\mathbf P=0$ then follows whenever $T>0$.

## First derivation: symmetry of the scattering matrix

Current conservation requires $b^\dagger b=a^\dagger a$ for every $a$, so $S^\dagger S=\mathbb 1$. As $S$ is a finite square matrix, $SS^\dagger=\mathbb 1$ as well.

Time reversal acts as $\Theta=i\sigma_yK$, where $K$ is complex conjugation. Conjugation turns $e^{-ikz}$ into $e^{ikz}$, so the reversed state has amplitudes

$$
a_\Theta=i\sigma_y b^*,\qquad b_\Theta=i\sigma_y a^* ,
$$

with $\sigma_y$ acting on the spin in each lead. The reversed state solves the same Schrödinger equation at the same energy, so $b_\Theta=Sa_\Theta$. Inserting $b^*=S^*a^*$ gives

$$
i\sigma_y a^*=S\,i\sigma_y S^*a^* .
$$

This holds for every $a$, hence $S\sigma_yS^*=\sigma_y$. The complex conjugate of $S^\dagger S=\mathbb 1$ is $S^TS^*=\mathbb 1$, so the inverse of $S^*$ is $S^T$. Multiplying from the right by $S^T$, and then by $\sigma_y$, gives

$$
S=\sigma_yS^T\sigma_y .
$$

Transposition exchanges the off-diagonal blocks. Therefore

$$
r'=\sigma_y r'^T\sigma_y,\qquad t'=\sigma_y t^T\sigma_y ,
$$

and $r$ obeys the same condition as $r'$.

Any $2\times2$ matrix can be written $r'=\rho'\mathbb 1+\mathbf m\cdot\boldsymbol\sigma$ with complex coefficients. The matrices $\sigma_x$ and $\sigma_z$ are symmetric and anticommute with $\sigma_y$, while $\sigma_y^T=-\sigma_y$. In all three cases $\sigma_y\sigma_i^T\sigma_y=-\sigma_i$. The condition on $r'$ becomes

$$
\rho'\mathbb 1+\mathbf m\cdot\boldsymbol\sigma
=\rho'\mathbb 1-\mathbf m\cdot\boldsymbol\sigma ,
$$

so $\mathbf m=0$ and $r'=\rho'\mathbb 1$. An electron may enter the spin-orbit region, precess and turn back, but it leaves with the spin it brought.

The lower right block of $SS^\dagger=\mathbb 1$ is $tt^\dagger+r'r'^\dagger=\mathbb 1$. Hence

$$
tt^\dagger=(1-|\rho'|^2)\mathbb 1=T\,\mathbb 1 .
$$

For $T>0$, the matrix $t/\sqrt T$ is unitary, so $t=\sqrt T\,e^{i\varphi}U$ with $U$ a spin rotation. An input density matrix $\tfrac12(\mathbb 1+\mathbf p\cdot\boldsymbol\sigma)$ becomes

$$
\tfrac T2\left[\mathbb 1+(R\mathbf p)\cdot\boldsymbol\sigma\right],
$$

where $R$ is the rotation in space that belongs to $U$. The transmitted current does not depend on $\mathbf p$. A polarized beam keeps its degree of polarization and changes direction; an unpolarized beam has no direction to rotate. Without reflection, $T=1$ and the conductor is a pure spin rotator. At $T=0$ there is no transmitted beam whose polarization could be defined.

## Second derivation: running the experiment backwards

This derivation compares wave functions and needs no symmetry relation for the full matrix $S$. Let $\psi$ and $\phi$ be two solutions at energy $E$. Because $\Theta\psi$ is also a solution, the integral over a region bounded by cross-sections in the leads obeys

$$
\int\left[(\Theta\psi)^\dagger H\phi-(H\Theta\psi)^\dagger\phi\right]
=(E-E)\int(\Theta\psi)^\dagger\phi=0 .
$$

Since $H$ is Hermitian, the left side reduces to boundary terms. Hard side walls contribute nothing. In the leads the boundary term comes from the kinetic energy, and therefore

$$
\sum_{\rm leads}\frac1{2m}\int dy\left[(\Theta\psi)^\dagger\partial_z\phi-(\partial_z\Theta\psi)^\dagger\phi\right]=0 .
$$

Let $\phi$ have amplitudes $(a,b)$ and $\psi$ have $(c,d)$ in a given lead. Then $\Theta\psi$ has incoming amplitude $\epsilon d^*$ and outgoing amplitude $\epsilon c^*$, where $\epsilon=i\sigma_y$ is real and antisymmetric. In the bracket, the terms proportional to $e^{\pm2ikz}$ cancel. The outgoing-outgoing term carries $+2ik$ and the incoming-incoming term $-2ik$. With the factor $1/v$ from the normalization, the common prefactor is $i$ in each lead, so

$$
\sum_{\rm leads}\left[(\epsilon c^*)^\dagger b-(\epsilon d^*)^\dagger a\right]=0 .
$$

Now $(\epsilon c^*)^\dagger b=c^T\epsilon^Tb=-c^T\epsilon b$. Likewise $-(\epsilon d^*)^\dagger a=d^T\epsilon a=-a^T\epsilon d$, where the last step transposes a number and uses $\epsilon^T=-\epsilon$. Hence

$$
\sum_{\rm leads}\left(c^T\epsilon b+a^T\epsilon d\right)=0 .
$$

**One beam from the right.** Take $\psi=\phi$, with spinor $c$ incoming from the right and nothing incoming from the left. The left lead drops out, and the right lead gives $2c^T\epsilon r'c=0$. Written out, $c^T\epsilon g=c_1g_2-c_2g_1$, which vanishes for $c\ne0$ when $g$ is a multiple of $c$ and not otherwise. So $r'c$ is a multiple of $c$ for every $c$. Taking $c$ along up and then down makes $r'$ diagonal; taking their sum makes the two diagonal elements equal. Again $r'=\rho'\mathbb 1$.

**Two opposite experiments.** Let $\phi$ arrive from the left with spinor $a$, and $\psi$ from the right with spinor $c$. The sum over leads becomes

$$
c^T\epsilon\,ta+a^T\epsilon\,t'c=0 .
$$

In terms of reversed spinors $\Theta a=\epsilon a^*$ and $\Theta c=\epsilon c^*$, this reads

$$
(\Theta c)^\dagger ta=-(\Theta a)^\dagger t'c .
$$

The probability of going from $a$ on the left to $\Theta c$ on the right equals that of going from $c$ on the right to $\Theta a$ on the left.

Choose any normalized output spin $f$ on the right, and let $c$ be the spinor with $\Theta c=f$. Sum over two orthonormal input spins $a$. Their reversed partners $\Theta a$ are orthonormal too, so

$$
f^\dagger tt^\dagger f=\sum_a|f^\dagger ta|^2
=\sum_a|(\Theta a)^\dagger t'c|^2=|t'c|^2 .
$$

Current conservation for the beam from the right gives $|t'c|^2=1-|r'c|^2=1-|\rho'|^2$. The result is the same for every $f$. A Hermitian matrix with the same expectation value in every normalized state is that number times the identity, so $tt^\dagger=T\mathbb 1$.

In words, an analyser on the right would pass as many electrons as the reversed experiment transmits to the left, and that number is independent of spin because reflection is.

## What each derivation assumes

Both derivations need time-reversal symmetry, current conservation and a single channel in the output lead. They use current conservation at different places. The first uses it twice, to obtain $S=\sigma_yS^T\sigma_y$ and to relate $tt^\dagger$ to $r'r'^\dagger$. The second proves that $r'$ is scalar without using the unitarity of $S$. It does use that $H$ is Hermitian, but this can be relaxed.

That difference matters when electrons can escape. Add a spin-independent loss term $-i\gamma/2$ to $H$ inside the scattering region, leaving the leads free of loss. Then $\Theta\psi$ obeys the equation with $H^\dagger$, and the first integral of the second derivation, with $H^\dagger$ acting on $\Theta\psi$, still vanishes and still reduces to the same boundary terms. So $r'$ remains scalar although $S$ is no longer unitary. What fails is the last step, $|t'c|^2=1-|r'c|^2$.

The half-integer spin enters through the antisymmetry of $\epsilon$. For spinless electrons $\Theta=K$, and the one-beam identity becomes $0=0$: it places no restriction on reflection.

The first derivation extends more directly to leads with spin-orbit coupling. Choose the outgoing modes as the time reverses of the incoming ones. Since $\Theta^2=-1$, the reversed state has $a_\Theta=-b^*$ and $b_\Theta=a^*$, so $SS^*=-\mathbb 1$ and, by unitarity, $S^T=-S$. An antisymmetric $2\times2$ block is a multiple of $\epsilon$, and $tt^\dagger\propto\mathbb 1$ follows in channel space. Equal channel weights need not mean zero physical spin, however, because the two outgoing modes need not have opposite spins.

## Where the result stops

**More channels.** The input lead may have many channels, because the argument uses only the $2\times2$ matrix $r'$ of the output lead. With two output channels, the condition $S=\sigma_yS^T\sigma_y$, with $\sigma_y$ acting on the spin in each channel, makes the diagonal blocks of $r'$ scalar but allows

$$
r'_{12}=m_0\mathbb 1+\mathbf m\cdot\boldsymbol\sigma,\qquad
r'_{21}=m_0\mathbb 1-\mathbf m\cdot\boldsymbol\sigma .
$$

Write $\mathbf m=\mathbf u+i\mathbf w$ with real $\mathbf u,\mathbf w$. In $r'_{12}r'^\dagger_{12}+r'_{21}r'^\dagger_{21}$, the spin terms linear in $\mathbf m$ cancel. The remaining one is $2i(\mathbf m\times\mathbf m^*)\cdot\boldsymbol\sigma=4(\mathbf u\times\mathbf w)\cdot\boldsymbol\sigma$. Its trace with $\boldsymbol\sigma$ is $8\,\mathbf u\times\mathbf w$. Since $tt^\dagger=\mathbb 1-r'r'^\dagger$, the transmitted spin vector, summed over channels, is $-8\,\mathbf u\times\mathbf w$. It can differ from zero.

**A third terminal.** If $t_3$ describes transmission from a third terminal to the right, unitarity gives

$$
tt^\dagger+t_3t_3^\dagger=(1-|\rho'|^2)\mathbb 1 .
$$

The two spin vectors are opposite but need not vanish. Let the left source have occupation 1, the right 0, and the third terminal $f_3$, adjusted so that it draws no net current. If $\mathbf s$ is the direct spin vector $\mathrm{Tr}(\boldsymbol\sigma tt^\dagger)$, the total is $\mathbf s+f_3(-\mathbf s)=(1-f_3)\mathbf s$.

**A magnetic field.** Time reversal now connects opposite fields, $S(B)=\sigma_yS(-B)^T\sigma_y$, which does not constrain $r'$ at one field to be scalar.

## An InSb wire

The example is a wire 100 nm wide in an InSb quantum well, with a 300 nm section that has Rashba coupling and a smooth, off-centre obstacle 5 meV high. The effective mass, $0.02\,m_e$, is a rough value for an InSb quantum well; the bulk band-edge mass is smaller. The Rashba strength, 50 meV nm, is chosen to make precession strong; it varies widely with the structure and the gate voltage, and in quantum wells it is often several times smaller. The Fermi energy, 5.0 meV, lies between the channel thresholds at 1.88 and 7.52 meV (the second is 7.46 meV on the 5 nm mesh used below). The scattering states were solved on a 5 nm mesh without imposing the symmetry of $S$.

The computed reflection matrix $r'$ is diagonal, with both elements equal to $-0.15117+0.31131i$. Thus

$$
|\rho'|^2=0.15117^2+0.31131^2=0.1198,\qquad T=1-0.1198=0.8802 .
$$

Spin-up input gives 0.7473 in spin up and 0.1329 in spin down, again 0.8802 in total. Spin-down input gives the same two numbers interchanged. Their sum over inputs is equal for both output spins. This alone excludes polarization along $z$; the other directions need the off-diagonal element of $tt^\dagger$:

$$
t_{11}t_{21}^*+t_{12}t_{22}^*=(-0.3103-0.0555i)+(0.3103+0.0555i)=0 .
$$

Spin precession is nevertheless substantial. As the Rashba strength is raised from zero to 50 meV nm, the net rotation angle first grows to about $180^\circ$, then falls to about $10^\circ$ near 43 meV nm, and rises again to $46.5^\circ$. The final angle alone therefore says little about how much the spin precesses along the wire. Refining the mesh to 2.5 nm changes $T$ by 0.0002 and the angle by $0.5^\circ$. The zero-temperature conductance $(2e^2/h)T$ is 68.2 microsiemens.

Each condition can be broken in turn, with the other settings held fixed. Lowering the right lead by 6 meV opens a second channel there. Unpolarized electrons entering that lead emerge with 8.4% polarization, while those travelling the other way, into the one-channel lead, remain unpolarized to rounding error. A field of 0.1 T in the Rashba section, perpendicular to the well, gives 0.66% for an assumed $g$ factor of $-50$; for $g=-30$ it gives about 0.4%. A side contact with escape rate 10 meV$/\hbar$ polarizes the direct transmission by 25%, and the spin vector of electrons coming from the contact is opposite, as derived. When the contact floats, $f_3=0.462$, so a fraction 0.538 of the direct spin vector remains and the polarization is 9.1%.

These percentages belong to the 5 nm mesh. On a fine mesh, 8.4% becomes 8.2% and 0.66% becomes 0.67%, while the side-contact values of 25% and 9.1% fall to 20% and 8.2%. They also depend strongly on the Rashba strength: at 15 meV nm the two-channel polarization is only 0.2%, while the 0.1 T field gives 4.9%.

For a real InSb device, the neglected effects considered here, with leads still free of spin-orbit coupling, fall into two groups. In a (001) well with the wire along a [100] axis, Dresselhaus coupling of roughly 15 meV nm changes $T$ to 0.886 and the rotation to about $75^\circ$. Along the two in-plane ⟨110⟩ directions, $T$ is instead 0.867 or 0.904 and the rotation about $164^\circ$ or $97^\circ$. Raising the mass by 2%, a rough allowance for nonparabolicity, gives $T=0.877$. Both effects preserve time reversal, and the output stays unpolarized. Other effects break an assumption. At 4.2 K, about 0.1% of the thermal weight lies above the second threshold, and the average polarization, with the threshold finely resolved, is about 0.03%. An assumed dephasing time of 10 ps, modelled by one floating reservoir spread over the wire, gives 0.2%. A stray field of 50 microtesla gives 0.0003%. In this model dephasing is therefore the largest of the three, though its size depends on the assumed time and on the single-reservoir description. Spin-orbit coupling in the leads can matter far more. If the output lead had the same Rashba strength of 50 meV nm, its two outgoing modes, carrying equal currents, would give an average spin per transmitted electron of about 19% of full polarization, directed across the wire. The theorem would still hold in channel space, but the physical spin would not vanish. Interactions beyond a static potential are not included.

## Computed results

```
InSb well, rough: mass 0.02 m_e, Rashba 50 meV nm
InSb well, rough: g factor -50, gap 235 meV
Wire width 100 nm, Rashba length 300 nm, mesh 5.0 nm
Obstacle: height 5.0 meV, Gaussian sigma 20 nm
Obstacle centre: x 110 nm, y 65 nm
Fermi energy 5.0 meV from the well subband edge
Channel thresholds: 1.876 and 7.459 meV
Spin-orbit length hbar^2/(m alpha): 76.2 nm
t, row out up  : -0.85109+0.15146i -0.36059-0.05403i
t, row out down: +0.34212-0.12609i -0.86411+0.02442i
r', row up     : -0.15117+0.31131i -0.00000-0.00000i
r', row down   : +0.00000-0.00000i -0.15117+0.31131i
Reflection |rho'|^2: 0.11977
Transmission T per spin: 0.88023
Input up: out up 0.74729, out down 0.13294
Input down: out up 0.13294, out down 0.74729
Zero-temperature conductance: 68.201 microsiemens
Largest element of t t^dagger - T*1: 1.2e-16
Unitarity error 1.6e-15, duality error 2.9e-15
Output polarization, unpolarized input: 1.8e-16
Spin rotation angle: 46.48 degrees
Input spin +z leaves along (x,y,z): [-0.705   0.1261  0.6979]
Mesh 10.0 nm: T 0.87936, rotation 44.42 degrees
Mesh  5.0 nm: T 0.88023, rotation 46.48 degrees
Mesh  2.5 nm: T 0.88047, rotation 46.99 degrees
Shift of T from mesh 5 to 2.5 nm: +0.00024
Right lead lowered by 6 meV: two channels on the right
  P into two-channel lead: 8.369 percent
  P into one-channel lead: 6.6e-14 percent
Field 0.1 T: P 0.659 percent
Stray field 50 microtesla: P 3.04e-04 percent
Side contact: escape rate 10 meV/hbar, x 100-200 nm, y >= 75 nm
  P of direct transmission: 24.789 percent
  direct spin vector: [ 0.061379  0.058874 -0.219437]
  spin vector from contact: [-0.061379 -0.058874  0.219437]
  floating contact: occupation 0.4619
  P with floating contact: 9.077 percent
Dresselhaus, rough 14.8 meV nm: T 0.88596
  rotation with Dresselhaus: 74.64 degrees
Nonparabolic mass, +2.13 percent: T 0.87708
Dephasing time 10 ps (assumed): P 2.22e-01 percent
Scan 2.0-10.0 meV, step 0.25 meV
  largest P, one channel: 9.4e-13 percent
  largest P, two channels: 47.081 percent
At 4.2 K: kT 0.3619 meV
  thermal weight above second threshold: 0.1119 percent
  thermally averaged P: 3.77e-02 percent
```
